INCREMENTAL STRESS FROM THE SLOPE OF CURVATURE DURING GROWTH

Statement

A film of thickness h grows on a substrate of thickness h_s and biaxial modulus M_s. Let k(h) be the curvature recorded during growth. If the buried layers keep their stress while material is added, the newly added material has the stress

s(h) = (M_s h_s²/6) dk/dh. (1)

The ratio k/h gives the thickness-averaged stress instead:

s_mean(h) = (M_s h_s²/6) k/h. (2)

If the buried layers change their stress during growth, (2) still holds, but (1) must be replaced by

s(h) = (M_s h_s²/6) dk/dh − B(h), B(h) = ∫₀ʰ ∂σ(z,h)/∂h dz. (3)

Here σ(z,h) is the in-plane stress at height z above the substrate when the film has thickness h, and s(h) = σ(h,h). B is the rate, per unit of added thickness, at which the force in the buried layers changes.

Conventions and premises

Tension is positive. Curvature is positive when the film side is concave, and k = 0 for the bare substrate. The temperature is constant during growth. The stress is equibiaxial, the substrate is elastic and uniform, and it bends spherically with small deflection. The film is thin, and all results are of leading order in h/h_s.

For a cubic (001) substrate, zero normal stress requires the normal strain −2(C12/C11)ε at in-plane strain ε. The in-plane stress is then M_s ε with

M_s = C11 + C12 − 2C12²/C11.

Proof of (1) and (2)

Let y be measured from the substrate's midplane towards the film. The substrate strain is ε₀ − ky. The film carries the force per unit width

f(h) = ∫₀ʰ σ(z,h) dz.

Force balance gives M_s h_s ε₀ + f = 0. In the moment balance about the midplane, the film acts at the distance h_s/2:

M_s k h_s³/12 = f h_s/2, hence k = 6f/(M_s h_s²). (4)

This is Stoney's relation. Dividing f by h gives (2). If σ at each buried height z does not depend on h, then df/dh = σ(h), and (4) gives (1).

The setting: a graded silicon-germanium film

Consider a model film on Si(001) whose germanium fraction rises linearly, x(z) = gz. It reaches x = 0.2 at h = 2000 nm. The substrate is 0.7 mm thick. The compiled elastic constants of silicon, C11 = 165.64 GPa and C12 = 63.94 GPa (Oses 2018, temperature not stated), give M_s = 180 GPa.

Four assumptions complete the model:

• The film has the same biaxial modulus M_s as the substrate.
• The unstrained lattice spacing exceeds that of silicon by the fraction βx, with an assumed β = 0.04.
• Each added layer takes the in-plane spacing of the surface on which it lands.
• The film is coherent with the substrate up to an assumed thickness w = 500 nm. Beyond it, misfit dislocations relax the lower part of the film, so that a strained zone of constant thickness w remains at the top.

For h > w the relaxed region therefore ends at z_r = h − w, and the stress is

σ(z,h) = 0 for z < z_r,
σ(z,h) = −M_s βg (z − z_r) for z_r < z < h. (5)

For h ≤ w the same formula holds with z_r = 0. Integrating (5) and using (4) gives the curvature record:

k(h) = −3βg h²/h_s² for h ≤ w,
k(h) = k_p = −3βg w²/h_s² for h > w. (6)

The curvature first follows a parabola and then stays at k_p = −0.00612 m⁻¹.

WRONG ATTEMPT: the following argument reaches a false answer

Step W1. The record (6) is flat for h > w, so dk/dh = 0 there.

Step W2. The stress of newly added material is (M_s h_s²/6) dk/dh.

Step W3. Hence s(h) = 0 for every h > w. At h = 2000 nm the top of the film is free of stress.

Step W4. An unstressed surface has the in-plane spacing of its own unstrained alloy, which exceeds that of silicon by βgh. A thin coherent silicon cap would therefore be stretched by 0.800 percent.

Wrong answer: s = 0 at the surface, and a cap strain of 0.800 percent.

The symptom

The stress inferred from the slope jumps at h = w. Just below this thickness, (1) gives −M_s βg w = −360 MPa. Just above it, the attempt gives zero. The composition, however, is continuous at w.

Such a jump contradicts the attempt's own premise. If the buried layers were frozen, the surface at h = w would still have the in-plane spacing of silicon. The next layer would take over that spacing, and its composition would differ by an arbitrarily small amount. Its stress would therefore also differ by an arbitrarily small amount. A stress-free next layer would need an in-plane spacing larger by the fraction βgw = 0.200 percent than the surface on which it landed.

The curvature itself gives a second sign. With frozen layers and coherent deposition, the parabola in (6) would continue. At h = 2000 nm it would reach −0.0980 m⁻¹, which is (h/w)² = 16 times the plateau value k_p.

The faulty line

The fault is in step W2. It applies (1) although the buried layers relax. Step W1 is correct: the total film force does not change. But a constant total does not imply that the added material contributes no force. It can also mean that the added force is cancelled by a change in the layers below.

Mended derivation

Differentiate the film force with both dependences on h retained. Leibniz's rule gives

df/dh = σ(h,h) + ∫₀ʰ ∂σ(z,h)/∂h dz = s(h) + B(h). (7)

The stress (5) is continuous at z_r, so the moving boundary adds no further term. With df/dh = (M_s h_s²/6) dk/dh from (4), equation (7) becomes (3).

Now evaluate B for h > w. In the relaxed region the stress stays zero. In the strained zone z_r = h − w, so (5) reads σ = −M_s βg (z − h + w) and

∂σ/∂h = +M_s βg.

Each layer in this zone loses compression as the film grows. The zone has thickness w, hence

B = M_s βg w.

The measured slope is zero, and (3) gives

s(h) = 0 − M_s βg w = −M_s βg w. (8)

This agrees with (5) evaluated at z = h. The newly added material is compressed, and its stress equals the value that (1) gave just before the plateau began.

The plateau value also contains this stress. From (6) and (8),

s = (M_s h_s²/6)(2k_p/w). (9)

This use of k_p requires the triangular stress profile (5) and the thickness w, which is read from the kink in the record.

Partial relaxation

The same calculation covers a relaxed region that advances more slowly than the surface. Let v = dz_r/dh, with 0 ≤ v ≤ 1, and let L = h − z_r be the thickness of the strained zone. Then

f = −M_s βg L²/2, dL/dh = 1 − v,

and therefore

(M_s h_s²/6) dk/dh = −(1 − v) M_s βg L = (1 − v) s(h). (10)

The slope gives the fraction 1 − v of the true surface stress. For v = 0 the buried layers are frozen and (1) is recovered. For v = 1/2 the slope gives half the stress. For v = 1 it gives zero, as in the wrong attempt.

Size of the error

At h = 2000 nm the model gives these stresses:

• From the slope, by the wrong attempt: 0 MPa.
• From k/h, the thickness average: −45.1 MPa.
• At the surface, by the mended derivation: −360 MPa.

The slope thus misses the whole surface stress, an error of 360 MPa. The thickness average is a correct average, but it is no substitute for the surface stress. Its ratio to the surface stress is w/(2h) = 0.125.

The error carries over to the silicon cap. The surface spacing exceeds that of silicon by βg(h − w), not by βgh. A thin cap that remains coherent and causes no further relaxation has the strain

βg(h − w) = 0.600 percent,

in place of the 0.800 percent found in step W4. Its tensile stress is 1.08 GPa, while the wrong attempt would give 1.44 GPa. The difference is again M_s βg w.

What a pause in growth can show

In this model z_r depends on h alone. If deposition stops, h and z_r stay fixed, and so does the curvature. A steady curvature during a pause therefore does not prove that B = 0 during growth. Relaxation driven by added thickness stops with the deposition and resumes with it.

If the buried stress also changes with time at fixed h, the curvature drifts during a pause whenever the total film force changes. By (4), this drift gives the rate of change of that force:

df/dt = (M_s h_s²/6) dk/dt at fixed h.

A nonzero drift shows that the stress in the deposited film is changing. A zero drift shows that its integral over the thickness is constant.

Equation (3) does not depend on the mechanism of the change. Dislocation motion in an epitaxial film and grain growth in a polycrystalline film both enter through B. The slope alone determines the sum s + B; if either term is known independently, (3) gives the other.